\section*{Ion energy of greatest etch rate at fixed ion power}

\textbf{Lecturer:} A flat SiO$_2$ film is etched by CF$_3^+$ ions, and we want the ion energy that gives the greatest etch rate when the ion power per area is held fixed. Here are the premises.
\begin{enumerate}
\item Every ion is singly charged, strikes the film at normal incidence and has the same kinetic energy $eE$. Here $e$ is the elementary charge and $E$ is in volts, so $E$ has the same numerical value as the kinetic energy in electronvolts.
\item Material leaves only through ion impact, and nothing is deposited. The yield $Y$ is the mean number of SiO$_2$ formula units removed per ion:
\begin{equation}
Y(E)=
\begin{cases}
A\left(\sqrt{E}-\sqrt{E_{\mathrm{th}}}\right), & E\ge E_{\mathrm{th}},\\
0, & 0\le E<E_{\mathrm{th}}.
\end{cases}
\label{eq:yield}
\end{equation}
\item The coefficient $A>0$, in $\mathrm{V}^{-1/2}$, and the threshold $E_{\mathrm{th}}>0$ depend neither on the ion flux nor on $E$.
\item The film has a constant number density $n_s$ of formula units.
\item The kinetic power $P>0$ that the ions bring to unit area is fixed while $E$ is varied.
\end{enumerate}

\textbf{Student:} The yield in \eqref{eq:yield} keeps growing with energy. Why should the rate have a maximum at all?

\textbf{Lecturer:} Because the rate contains the flux as well. Let $\Gamma$ be the number of ions per unit area and time. In a time $dt$ an area $S$ receives $\Gamma S\,dt$ ions, which remove $Y\Gamma S\,dt$ formula units. These filled a volume $Y\Gamma S\,dt/n_s$. If the surface recedes at the rate $R$, the same volume is $S R\,dt$. Equating the two gives
\begin{equation}
R=\frac{Y\,\Gamma}{n_s}.
\label{eq:rate}
\end{equation}
Each ion brings the energy $eE$, so the power per area is
\begin{equation}
P=eE\,\Gamma
\qquad\Longrightarrow\qquad
\Gamma=\frac{P}{eE}.
\label{eq:power}
\end{equation}
At fixed $P$, a higher energy per ion means fewer ions.

\textbf{Student:} And if I held the flux fixed instead?

\textbf{Lecturer:} Then your objection would stand. With $\Gamma$ constant, \eqref{eq:yield} and \eqref{eq:rate} give $dR/dE=A\Gamma/(2n_s\sqrt{E})>0$ above threshold, and the model has no maximum. The maximum comes from the constraint on power. Insert \eqref{eq:yield} and \eqref{eq:power} into \eqref{eq:rate}:
\begin{equation}
R(E)=\frac{AP}{e\,n_s}\,\frac{\sqrt{E}-\sqrt{E_{\mathrm{th}}}}{E},
\qquad E\ge E_{\mathrm{th}}.
\label{eq:RE}
\end{equation}
The prefactor does not contain $E$, so we need the maximum of the second fraction. Write it as $E^{-1/2}-\sqrt{E_{\mathrm{th}}}\,E^{-1}$ and differentiate term by term:
\begin{equation}
\frac{d}{dE}\,\frac{\sqrt{E}-\sqrt{E_{\mathrm{th}}}}{E}
=-\frac{1}{2E^{3/2}}+\frac{\sqrt{E_{\mathrm{th}}}}{E^{2}}
=\frac{2\sqrt{E_{\mathrm{th}}}-\sqrt{E}}{2E^{2}}.
\label{eq:deriv}
\end{equation}
The denominator is positive, so the numerator decides the sign. It vanishes when $\sqrt{E}=2\sqrt{E_{\mathrm{th}}}$, that is, at
\begin{equation}
E_{\mathrm{opt}}=4E_{\mathrm{th}}.
\label{eq:Eopt}
\end{equation}

\textbf{Student:} A vanishing derivative could also belong to a minimum, or to a maximum that is merely local.

\textbf{Lecturer:} The sign in \eqref{eq:deriv} excludes both. The derivative is positive for $E_{\mathrm{th}}\le E<4E_{\mathrm{th}}$ and negative for $E>4E_{\mathrm{th}}$. The rate therefore rises all the way to $4E_{\mathrm{th}}$ and falls from there on. Below threshold it is zero. Hence \eqref{eq:Eopt} is the one global maximum.

\textbf{Student:} Can you show it without calculus?

\textbf{Lecturer:} Yes. Put $s=\sqrt{E_{\mathrm{th}}/E}$, which lies between 0 and 1 above threshold. Taking $\sqrt{E}$ out of the numerator gives
\begin{equation}
\frac{\sqrt{E}-\sqrt{E_{\mathrm{th}}}}{E}
=\frac{1-s}{\sqrt{E}}
=\frac{s(1-s)}{\sqrt{E_{\mathrm{th}}}}
=\frac{1}{\sqrt{E_{\mathrm{th}}}}\left[\frac14-\left(s-\frac12\right)^2\right].
\label{eq:square}
\end{equation}
The square is never negative, so the bracket is at most $1/4$, and it reaches this value when $s=1/2$. That is again $E=4E_{\mathrm{th}}$. Inserting $1/4$ into \eqref{eq:RE} gives the greatest rate:
\begin{equation}
R_{\max}=\frac{A\,P}{4\,e\,n_s\sqrt{E_{\mathrm{th}}}}.
\label{eq:Rmax}
\end{equation}
The optimum energy contains neither $P$ nor $A$ nor $n_s$. The greatest rate is proportional to $P$.

\textbf{Student:} I accept the algebra, but what is being balanced at that energy?

\textbf{Lecturer:} Relative changes. From \eqref{eq:yield} and \eqref{eq:power}, for $E>E_{\mathrm{th}}$,
\begin{equation}
\frac{E}{Y}\frac{dY}{dE}
=\frac{\sqrt{E}}{2\left(\sqrt{E}-\sqrt{E_{\mathrm{th}}}\right)},
\qquad
\frac{E}{\Gamma}\frac{d\Gamma}{dE}=-1.
\label{eq:elastic}
\end{equation}
The rate is proportional to $Y\Gamma$, so its relative slope is the sum of these two. At $4E_{\mathrm{th}}$ the first expression equals 1 and the sum is zero: a small relative rise in energy raises the yield by the same fraction by which it lowers the flux. At lower energies the gain in yield wins, and at higher energies the loss of flux wins.

\textbf{Student:} You gave every ion the same energy. Suppose I spread the energies out at the same total power. Could a clever spectrum beat \eqref{eq:Rmax}?

\textbf{Lecturer:} No, provided that each ion still removes the mean yield belonging to its own energy. Let $g(E)\,dE$ be the flux of ions between $E$ and $E+dE$, where $g\ge0$ may include sharp lines. Equations \eqref{eq:rate} and \eqref{eq:power} become
\begin{equation}
R=\frac{1}{n_s}\int_0^\infty Y(E)\,g(E)\,dE,
\qquad
P=e\int_0^\infty E\,g(E)\,dE .
\label{eq:spectrum}
\end{equation}
Now compare the yield with a straight line through the origin. For $E\ge E_{\mathrm{th}}$, expanding the square confirms that
\begin{equation}
\frac{A\,E}{4\sqrt{E_{\mathrm{th}}}}-A\left(\sqrt{E}-\sqrt{E_{\mathrm{th}}}\right)
=\frac{A\left(\sqrt{E}-2\sqrt{E_{\mathrm{th}}}\right)^2}{4\sqrt{E_{\mathrm{th}}}}\ge 0 .
\label{eq:tangent}
\end{equation}
Below threshold the yield is zero, and the difference is the line itself. Multiply the difference by $g/n_s$ and integrate. By the second relation in \eqref{eq:spectrum}, the line contributes $AP/(4en_s\sqrt{E_{\mathrm{th}}})=R_{\max}$, so
\begin{equation}
R_{\max}-R=\frac{A}{4n_s\sqrt{E_{\mathrm{th}}}}
\left[\int_0^{E_{\mathrm{th}}}\!E\,g\,dE
+\int_{E_{\mathrm{th}}}^{\infty}\!\left(\sqrt{E}-2\sqrt{E_{\mathrm{th}}}\right)^2 g\,dE\right]\ge0 .
\label{eq:deficit}
\end{equation}

\textbf{Student:} So a spread costs rate for two reasons?

\textbf{Lecturer:} Yes. The first integral is power carried by ions that remove nothing. The second is the penalty for ions above threshold that miss $4E_{\mathrm{th}}$. Both vanish when all ions of nonzero energy arrive at $4E_{\mathrm{th}}$, which brings us back to the single-energy result.

\textbf{Student:} Then let me see numbers for the oxide.

\textbf{Lecturer:} We take a model SiO$_2$ film under CF$_3^+$ with assumed parameters: a threshold $E_{\mathrm{th}}=40\ \mathrm{V}$, a coefficient $A=0.1\ \mathrm{V^{-1/2}}$ and a density $n_s=22\ \mathrm{nm^{-3}}$ of formula units. The ion power is set to $P=0.5\ \mathrm{W\,cm^{-2}}$. Equation \eqref{eq:Eopt} gives
\begin{equation}
E_{\mathrm{opt}}=4E_{\mathrm{th}}=160\ \mathrm{V},
\end{equation}
so each ion should arrive with 160 eV. The yield there is $Y=A\sqrt{E_{\mathrm{th}}}=0.632$ formula units per ion. The power fixes the flux at $\Gamma=P/(eE_{\mathrm{opt}})=195\ \mathrm{nm^{-2}\,s^{-1}}$, which is an ion current density $e\Gamma$ of 3.12 mA\,cm$^{-2}$. Equation \eqref{eq:Rmax} then gives
\begin{equation}
R_{\max}=5.61\ \mathrm{nm\,s^{-1}},
\end{equation}
and the product $Y\Gamma/n_s$ gives the same value.

\textbf{Student:} And if I insist on more energetic ions at the same power?

\textbf{Lecturer:} Take $E=9E_{\mathrm{th}}=360\ \mathrm{V}$. The yield doubles to 1.26, but the flux falls to $4/9$ of its former value. The rate becomes $2\times 4/9=8/9$ of the maximum, or 4.98 nm\,s$^{-1}$. Each ion removes more oxide, and the film etches more slowly.